**Reflectivity of photoexcited silicon: vacuum matching, total reflection and collisions**

The program tests the permittivity $\varepsilon=\varepsilon_b-x/(1+ig)$, where $\varepsilon_b$ is the unexcited value, $x=n/n_c$ is the scaled carrier density and $g=1/(\omega\tau)$ measures collisions. It asserts that this Drude response agrees with time integration of the carrier motion, and that the Fresnel reflectivity agrees with a numerical solution for mutually radiating sheets. Without collisions, it asserts a fall until $\varepsilon=1$, a rise from there to one at $\varepsilon=0$ and total reflection at the higher densities sampled. For five damping strengths it asserts the negative initial slope and the approach to one at very high density. It also asserts the weak-damping minimum, the reflection from a slowly graded plasma and the nonparabolic mass average. For the rough 800 nm silicon parameters, the output puts $\varepsilon=1$ at $3.92\times10^{21}\ \mathrm{cm^{-3}}$ and $\varepsilon=0$ at $4.23\times10^{21}\ \mathrm{cm^{-3}}$. With $\tau=1$ fs the zero becomes a shallow minimum of 0.204 at $3.32\times10^{21}\ \mathrm{cm^{-3}}$. The remaining lines give rough estimates for carrier depth, mass and gap shrinkage, with the holes kept at their band-edge masses. They also give the share of valence electrons excited, 2.0 %. This share does not measure the optical effect of band filling, which can lower the cross-gap susceptibility by a much larger fraction. The heating of 487 K counts only one 1.55 eV photon per pair. Pairs at this density cost more energy than that, so the value is an underestimate.

## Numerical verification

```python
"""Reflectivity of photoexcited silicon against carrier density.

Result under test: with eps = eps_b - x/(1 + i g), the collisionless (g = 0)
normal-incidence reflectivity falls to zero at eps = 1, then rises to one at
eps = 0. Collisions keep a fall and a rise but fill in the zero.
eps_b : permittivity of unexcited silicon at the probe frequency
x     : carrier density / n_c, with n_c = eps0 m omega^2 / e^2
g     : 1/(omega tau), tau = collision time; fields vary as exp(-i omega t)
k0    : vacuum wavenumber; L = 1/e depth of a graded carrier density
All material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq

wavelength_nm = 800.0
eps_b = 13.5
mass = 0.18
tau_fs = 1.0
omega = 2 * np.pi * sc.c / (wavelength_nm * 1e-9)
k0_nm = 2 * np.pi / wavelength_nm
photon_eV = sc.hbar * omega / sc.e
n_c = sc.epsilon_0 * mass * sc.m_e * omega**2 / sc.e**2   # m^-3
unit = n_c / 1e27                                         # 1e21 cm^-3
g_example = 1 / (omega * tau_fs * 1e-15)


def permittivity(x, g):
    return eps_b - x / (1 + 1j * g)


def reflectivity(x, g):
    index = np.sqrt(permittivity(x, g) + 0j)
    return np.abs((1 - index) / (1 + index))**2


def driven_susceptibility(x, g):
    """Free-carrier susceptibility from time integration of the motion."""
    end = 60 * np.pi
    phase = end - 2 * np.pi + 2 * np.pi * np.arange(400) / 400
    sol = solve_ivp(lambda t, v: -g * v + np.cos(t), (0, end), [0.7],
                    t_eval=phase, rtol=1e-9, atol=1e-11, max_step=0.2)
    amplitude = 2 * np.mean(sol.y[0] * np.exp(1j * phase))
    return 1j * x * amplitude


def radiated_reflectivity(x, g, points):
    """Solve for the field of mutually radiating sheets; no Fresnel formula.

    Lengths are in 1/k0. A slow absorbing ramp imitates a half-space.
    """
    length, uniform = 45.0, 10.0
    h = length / points
    z = (np.arange(points) + 0.5) * h
    ramp = np.clip((z - uniform) / (length - uniform), 0, None)**2
    eps = permittivity(x, g)
    chi = eps - 1 + 1.5j * abs(eps) * ramp
    kernel = h * np.exp(1j * np.abs(z[:, None] - z[None, :]))
    np.fill_diagonal(kernel, h * (1 + 0.25j * h))
    matrix = np.eye(points) - 0.5j * kernel * chi[None, :]
    field = np.linalg.solve(matrix, np.exp(1j * z))
    return abs(0.5j * h * np.sum(chi * field * np.exp(1j * z)))**2


def graded_reflectivity(x_surface, g, depth_nm, layers):
    """Stack of thin layers with density decaying as exp(-z/L)."""
    xs = np.atleast_1d(np.asarray(x_surface, float))
    d = 10 * depth_nm / layers
    z = (np.arange(layers) + 0.5) * d
    eps = permittivity(np.exp(-z / depth_nm)[:, None] * xs[None, :], g)
    index = np.sqrt(eps + 0j)
    cosine = np.cos(k0_nm * d * index)
    sine = np.sin(k0_nm * d * index)
    up, down = 1j * index * sine, 1j * sine / index
    y = np.full(xs.shape, np.sqrt(eps_b) + 0j)
    for j in range(layers - 1, -1, -1):
        y = (y * cosine[j] - up[j]) / (cosine[j] - y * down[j])
    return np.abs((1 - y) / (1 + y))**2


def damped_minimum(g):
    best = minimize_scalar(lambda x: reflectivity(x, g),
                           bounds=(0, 3 * eps_b), method="bounded",
                           options={"xatol": 1e-8})
    return best.x, best.fun


# Carrier motion against the Drude permittivity.
for g in (0.0, g_example):
    drude = permittivity(7.0, g) - eps_b
    assert abs(driven_susceptibility(7.0, g) - drude) < 1e-5

# Radiating sheets against the Fresnel reflectivity, in every regime.
cases = [(0, 0), (6, 0), (12.5, 0), (13, 0), (14, 0), (10, g_example)]
wave_error = {}
for points in (750, 1500):
    wave_error[points] = max(abs(radiated_reflectivity(x, g, points)
                                 - reflectivity(x, g)) for x, g in cases)
assert wave_error[1500] < 0.01
wave_zero = minimize_scalar(lambda x: radiated_reflectivity(x, 0, 600),
                            bounds=(11, 13.3), method="bounded",
                            options={"xatol": 1e-3}).x
x_one, x_zero = eps_b - 1, eps_b
assert abs(wave_zero - x_one) < 0.02

# Fall, rise, total reflection and return to the starting value.
R_start = reflectivity(0, 0)
assert np.all(np.diff(reflectivity(np.linspace(0, x_one, 400), 0)) < 0)
assert np.all(np.diff(reflectivity(np.linspace(x_one, x_zero, 400), 0)) > 0)
assert np.allclose(reflectivity(np.linspace(x_zero, 40, 50), 0), 1)
x_return = brentq(lambda x: reflectivity(x, 0) - R_start, x_one, x_zero)
assert abs(x_return - (eps_b - 1 / eps_b)) < 1e-8
for eps in (0.3, 0.8, 3.0, 9.0):
    s, N = 1e-4, np.sqrt(eps)
    numeric = (reflectivity(eps_b - eps - s, 0)
               - reflectivity(eps_b - eps + s, 0)) / (2 * s)
    assert abs(numeric / (2 * (N - 1) / (N * (N + 1)**3)) - 1) < 1e-5

# Any finite damping: initial fall, later approach to one.
N_b = np.sqrt(eps_b)
for g in (0.01, 0.1, g_example, 1.0, 10.0):
    s = 1e-3
    numeric = (reflectivity(s, g) - reflectivity(-s, g)) / (2 * s)
    formula = -2 * (N_b - 1) / (N_b * (N_b + 1)**3 * (1 + g * g))
    assert abs(numeric / formula - 1) < 1e-4
    assert reflectivity(1e10, g) > 0.999
scan = reflectivity(np.linspace(0, 200, 4001), g_example)
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1
g_weak = 1 / (omega * 200e-15)
weak_minimum = damped_minimum(g_weak)[1]
weak_formula = (eps_b - 1)**2 * g_weak**2 / 16
assert abs(weak_minimum / weak_formula - 1) < 0.01

# Slowly graded density against its leading-order reflection.
L_test = 20000.0
graded_test = graded_reflectivity(x_one, 0, L_test, 40000)[0]
graded_formula = ((eps_b - 1) / (8 * k0_nm * L_test))**2
assert abs(graded_test / graded_formula - 1) < 0.06

# Degenerate electrons in six anisotropic, nonparabolic valleys.
m_long, m_trans, m_heavy, m_light, alpha = 0.92, 0.19, 0.49, 0.16, 0.5
n_one = x_one * n_c
m_dos = (m_long * m_trans**2)**(1 / 3)
k_F = (3 * np.pi**2 * n_one / 6)**(1 / 3)
gamma_F = sc.hbar**2 * k_F**2 / (2 * m_dos * sc.m_e * sc.e)
q_F = np.sqrt(gamma_F)


def inverse_mass_integrand(q):
    root = np.sqrt(1 + 4 * alpha * q * q)
    return q * q * (2 / root**3 + 4 / root) / 3


inverse_ratio = 3 / q_F**3 * quad(inverse_mass_integrand, 0, q_F)[0] / 2
assert abs(inverse_ratio * np.sqrt(1 + 4 * alpha * gamma_F) - 1) < 1e-8
fermi_eV = (np.sqrt(1 + 4 * alpha * gamma_F) - 1) / (2 * alpha)
m_electron = 3 / (1 / m_long + 2 / m_trans)
m_hole = ((m_heavy**1.5 + m_light**1.5)
          / (m_heavy**0.5 + m_light**0.5))
mass_edge = 1 / (1 / m_electron + 1 / m_hole)
mass_dense = 1 / (inverse_ratio / m_electron + 1 / m_hole)

# Share of valence electrons excited (not its optical effect), rough effect of
# gap shrinkage, and heating from one photon per pair (an underestimate).
valence_density = 4 * 5e28
filling_percent = 100 * n_one / valence_density
oscillator_eV, shrink_eV = 4.0, 0.3
shrink_percent = 100 * ((oscillator_eV**2 - photon_eV**2)
                        / ((oscillator_eV - shrink_eV)**2 - photon_eV**2) - 1)
energy_density = n_one * photon_eV * sc.e / 1e6           # J/cm3
heat_capacity = 2.0                                       # J/(cm3 K)

print(f"Wavelength {wavelength_nm:.0f} nm; photon {photon_eV:.3f} eV")
print(f"Inputs: eps_b {eps_b}, mass {mass} m_e, tau {tau_fs} fs")
print(f"omega {omega:.4e} 1/s; g = 1/(omega tau) {g_example:.4f}")
print(f"n_c {unit:.4f} (all densities in 1e21 cm^-3)")
print(f"Density at eps=1: {x_one*unit:.3f}; at eps=0: {x_zero*unit:.3f}")
print(f"Ratio of these densities {x_one/x_zero:.4f}")
print(f"Start R {R_start:.4f}; regained at density {x_return*unit:.3f}")
print(f"Zero of R from radiating sheets: density {wave_zero*unit:.3f}")
print(f"Sheet-model max R error: 750 points {wave_error[750]:.1e},"
      f" 1500 points {wave_error[1500]:.1e}")
print("x, density, eps (no collisions), R (none), R (tau 1 fs)")
for x in (0, 4, 8, 10, 12, 12.5, 13, 13.4, 13.5, 16, 20):
    print(f"{x:5.1f} {x*unit:6.3f} {eps_b-x:6.2f}"
          f" {reflectivity(x, 0):.4f} {reflectivity(x, g_example):.4f}")
print("tau (fs), density at minimum, minimum R, Re eps, Im eps")
for tau in (0.5, 1, 3, 10, 100):
    g = 1 / (omega * tau * 1e-15)
    x_min, R_min = damped_minimum(g)
    e_min = permittivity(x_min, g)
    print(f"{tau:5.1f} {x_min*unit:.3f} {R_min:.5f}"
          f" {e_min.real:.3f} {e_min.imag:.3f}")
x_min = damped_minimum(g_example)[0]
x_back = brentq(lambda x: reflectivity(x, g_example) - R_start, x_min, 1000)
print(f"tau 1 fs: starting R regained at density {x_back*unit:.3f}")
print(f"Weak damping, tau 200 fs: R_min {weak_minimum:.3e},"
      f" formula {weak_formula:.3e}")
print(f"Graded, L 20 um, surface eps=1: R {graded_test:.3e},"
      f" formula {graded_formula:.3e}")
print("Graded, no collisions, surface eps=1: L (nm), R")
for depth, layers in ((10000, 20000), (1000, 6000), (300, 3000)):
    value = graded_reflectivity(x_one, 0, depth, layers)[0]
    print(f"{depth:6d} {value:.5f}")
print("Graded, tau 1 fs: L (nm), surface density at scan min, R, grid shift")
x_grid = np.linspace(0, 40, 401)
for depth in (1000, 300):
    coarse = graded_reflectivity(x_grid, g_example, depth, 1500)
    fine = graded_reflectivity(x_grid, g_example, depth, 3000)
    shift = np.max(np.abs(fine - coarse))
    assert shift < 2e-3
    place = np.argmin(fine)
    print(f"{depth:6d} {x_grid[place]*unit:.2f} {fine[place]:.4f} {shift:.1e}")
print(f"Electron Fermi energy at eps=1 density, T=0: {fermi_eV:.2f} eV")
print(f"Optical mass: band edge {mass_edge:.3f}, dense {mass_dense:.3f} m_e")
print(f"eps=1 density with these masses: {x_one*unit*mass_edge/mass:.2f},"
      f" {x_one*unit*mass_dense/mass:.2f}")
print(f"Share of valence electrons excited: {filling_percent:.1f} %")
print(f"Gap shrink {shrink_eV} eV, oscillator {oscillator_eV} eV:"
      f" eps_b-1 up {shrink_percent:.0f} %")
print(f"One photon per pair at eps=1 (too little): {energy_density:.0f} J/cm3")
print(f"Heating from this energy alone, at {heat_capacity} J/(cm3 K):"
      f" {energy_density/heat_capacity:.0f} K")
print("no test failed")
```

It prints:

```
Wavelength 800 nm; photon 1.550 eV
Inputs: eps_b 13.5, mass 0.18 m_e, tau 1.0 fs
omega 2.3546e+15 1/s; g = 1/(omega tau) 0.4247
n_c 0.3136 (all densities in 1e21 cm^-3)
Density at eps=1: 3.919; at eps=0: 4.233
Ratio of these densities 0.9259
Start R 0.3273; regained at density 4.210
Zero of R from radiating sheets: density 3.920
Sheet-model max R error: 750 points 1.1e-03, 1500 points 2.7e-04
x, density, eps (no collisions), R (none), R (tau 1 fs)
  0.0  0.000  13.50 0.3273 0.3273
  4.0  1.254   9.50 0.2602 0.2750
  8.0  2.508   5.50 0.1617 0.2215
 10.0  3.136   3.50 0.0920 0.2054
 12.0  3.763   1.50 0.0102 0.2125
 12.5  3.919   1.00 0.0000 0.2198
 13.0  4.076   0.50 0.0294 0.2296
 13.4  4.202   0.10 0.2699 0.2393
 13.5  4.233   0.00 1.0000 0.2419
 16.0  5.017  -2.50 1.0000 0.3335
 20.0  6.271  -6.50 1.0000 0.4977
tau (fs), density at minimum, minimum R, Re eps, Im eps
  0.5 3.003 0.27186 7.936 4.726
  1.0 3.315 0.20430 4.544 3.804
  3.0 3.712 0.08347 1.893 1.643
 10.0 3.883 0.01495 1.139 0.525
100.0 3.919 0.00018 1.002 0.053
tau 1 fs: starting R regained at density 4.971
Weak damping, tau 200 fs: R_min 4.402e-05, formula 4.404e-05
Graded, L 20 um, surface eps=1: R 9.769e-05, formula 9.895e-05
Graded, no collisions, surface eps=1: L (nm), R
 10000 0.00038
  1000 0.01711
   300 0.06128
Graded, tau 1 fs: L (nm), surface density at scan min, R, grid shift
  1000 3.29 0.2114 6.1e-05
   300 3.20 0.2249 1.8e-05
Electron Fermi energy at eps=1 density, T=0: 0.65 eV
Optical mass: band edge 0.152, dense 0.198 m_e
eps=1 density with these masses: 3.31, 4.31
Share of valence electrons excited: 2.0 %
Gap shrink 0.3 eV, oscillator 4.0 eV: eps_b-1 up 20 %
One photon per pair at eps=1 (too little): 973 J/cm3
Heating from this energy alone, at 2.0 J/(cm3 K): 487 K
no test failed
```
